# Appendix: the cavity Born-Oppenheimer Hessian with electronic response

## A.1 Harmonic electrons

Take $N$ molecules, each carrying one induced electronic dipole $p_i$ with restoring energy $p_i^2/2\alpha$ and one vibration $Q_i$ with energy $\tfrac12\omega_v^2Q_i^2$ and dipole $\mu' Q_i$. All of them couple to one cavity mode with coordinate $q$, empty-cavity frequency $\omega$ and coupling $\lambda$. The potential energy is

$$V=\sum_i\frac{p_i^2}{2\alpha}+\tfrac12\omega_v^2\sum_iQ_i^2+\tfrac12\Big(y-\lambda\sum_ip_i\Big)^2,\qquad y=\omega q-\lambda\mu'\sum_iQ_i .$$

Fix $q$ and $Q_i$ and solve for the electrons. The electronic problem is quadratic, so its ground energy is the minimum of $V$ over the $p_i$ plus a zero-point energy independent of $q$ and $Q_i$. The condition $\partial V/\partial p_i=0$ reads $p_i=\alpha F$ with $F=\lambda(y-\lambda\sum_jp_j)$. Inserting $p_j=\alpha F$ gives $F=\lambda y-\chi F$, that is

$$F=\frac{\lambda y}{1+\chi},\qquad \chi=N\lambda^2\alpha .$$

At the minimum the first term of $V$ is $N\alpha F^2/2=\chi F^2/2\lambda^2$ and the last is $F^2/2\lambda^2$. Their sum is $(1+\chi)F^2/2\lambda^2=y^2/2(1+\chi)$, so

$$E(q,Q)=\tfrac12\omega_v^2\sum_iQ_i^2+\tfrac12\Big(\frac{\omega}{n}q-\frac{\lambda}{n}\mu'\sum_iQ_i\Big)^2+\text{const},\qquad n^2=1+\chi .$$

This is the surface of unpolarizable molecules with $\omega\to\omega/n$ and $\lambda\to\lambda/n$. For harmonic electrons it is exact at every $N$. For real molecules the same Hessian holds in mean field at the minimum of the surface, with corrections that are discussed in A.6 to A.8.

## A.2 Hamiltonian and conventions

The starting point is the single-mode, dipole-approximation, length-gauge Hamiltonian in SI units,

$$H=T_{\rm nuc}+\sum_ih_i(Q_i)+\tfrac12p^2+\tfrac12\Big(u-\lambda\sum_i\hat\mu_i\Big)^2,\qquad u=\omega q,\quad [q,p]=i\hbar,\quad\lambda^2=\frac1{\epsilon_0V}.$$

Here $h_i$ is the clamped-nuclei Hamiltonian of molecule $i$ with nuclear repulsion, $\hat\mu_i$ its total dipole (electrons and nuclei) along the mode polarization, and $V$ the mode volume. The $Q_i$ are mass-weighted, so a diatomic with reduced mass $m$ has $\mu'=(d\mu/dR)/\sqrt m$ and $\omega_v^2=k/m$. The quantities $u$ and $\lambda\mu$ have units $\mathrm{J^{1/2}}$, and $\lambda^2\alpha$ is dimensionless for $\alpha$ in $\mathrm{C\,m^2/V}$. The part of the square quadratic in $\hat\mu$ is the dipole self-energy (DSE). With density $\rho=N/V$ we write $\Lambda^2=N\lambda^2=\rho/\epsilon_0$.

The molecules are neutral, so that $\hat\mu_i$ is origin-independent and translations decouple. Their orientations are clamped, their ground states are non-degenerate and gapped, their electron clouds do not overlap, and their mutual Coulomb interaction is omitted until A.8. In the cavity Born-Oppenheimer (CBO) approximation the electronic problem, $H$ without $T_{\rm nuc}$ and $\tfrac12p^2$, is solved at fixed $(q,Q)$, and its ground energy $E(q,Q)$ is the potential for $q$ and $Q$, which all have unit mass.

The square is a field energy. Define the displacement $D=\epsilon_0\lambda u$ and the polarization $P=\sum_i\mu_i/V$. Since $\lambda^2\sum_i\mu_i=P/\epsilon_0$, the combination $F=\lambda(u-\lambda\sum_i\mu_i)$ equals $(D-P)/\epsilon_0$, the electric field, and the square equals $F^2/2\lambda^2=\tfrac12\epsilon_0VF^2$. The mode coordinate fixes $D$, while the molecules feel $F$.

## A.3 Mean-field energy as an extremum over one field

For a product state, $\langle\hat\mu_i\hat\mu_j\rangle=\langle\hat\mu_i\rangle\langle\hat\mu_j\rangle$ when $i\ne j$. The variance of the total dipole is then the sum of the molecular variances, and $\langle x^2\rangle=\langle x\rangle^2+\operatorname{var}x$ gives

$$\langle H_{\rm el}\rangle=\underbrace{\sum_i\langle h_i\rangle+\tfrac12\Big(u-\lambda\sum_i\langle\hat\mu_i\rangle\Big)^2}_{\mathcal E}+\tfrac12\lambda^2\sum_i\operatorname{var}\hat\mu_i .$$

The mean-field energy $E_{\rm MF}$ is defined as the minimum of $\mathcal E$ over product states. Let $W_i(Q_i,F)$ be the ground energy of $h_i-F\hat\mu_i$. By the Hellmann-Feynman theorem $\partial W_i/\partial F=-\mu_i(Q_i,F)$, the dipole in that state. Define

$$L(F;q,Q)=\sum_iW_i(Q_i,F)+\frac{Fu}{\lambda}-\frac{F^2}{2\lambda^2}.$$

Expanding $\tfrac12(x-F/\lambda)^2\ge0$ gives $\tfrac12x^2\ge Fx/\lambda-F^2/2\lambda^2$ for any real $F$, with equality at $x=F/\lambda$. Applied to $x=u-\lambda\sum_i\langle\hat\mu_i\rangle$,

$$\mathcal E\ge\sum_i\langle h_i-F\hat\mu_i\rangle+\frac{Fu}{\lambda}-\frac{F^2}{2\lambda^2}\ge L(F),$$

the second step being the variational principle for each molecule. Each $W_i$ is a minimum of functions linear in $F$ and hence concave, so $L$ is strictly concave and has one maximum $F^*$, where

$$\partial_FL=-\sum_i\mu_i(Q_i,F^*)+\frac u\lambda-\frac{F^*}{\lambda^2}=0\quad\Longleftrightarrow\quad F^*=\lambda\Big(u-\lambda\sum_i\mu_i(Q_i,F^*)\Big).$$

For the product of the ground states of $h_i-F^*\hat\mu_i$ both inequalities are equalities, the first because $x=F^*/\lambda$. Therefore $E_{\rm MF}=L(F^*)$.

The inequality for the square also holds for the operator $\hat x=u-\lambda\sum_i\hat\mu_i$, so the exact electronic energy obeys $E\ge L(F)$ for all $F$. The product state just found is a trial state. Together,

$$E_{\rm MF}\le E\le E_{\rm MF}+\tfrac12\lambda^2\sum_i\operatorname{var}\hat\mu_i .$$

The variance is that of the state at $F^*$. At fixed density and given $F^*$ the width of this interval is $\tfrac12\Lambda^2\operatorname{var}\hat\mu$, independent of $N$. At fixed $q$ the field $F^*$ changes with $N$, and the width with it. The argument needs $W_i$ to exist. It does in a finite basis. In the complete space a molecule in a uniform field has no true ground state at $F\neq0$, and $W_i$ is then to be read as its power series about $F=0$, which is all the Hessian uses. The definition of $E_{\rm MF}$ as a minimum and the bounds on $E$ are restricted to a finite basis. If $W_i$ comes from an approximate variational method such as Hartree-Fock, $E_{\rm MF}=L(F^*)$ and the Hessian formulas hold within that method as long as its lowest state varies smoothly with the field, but the lower bound on the exact $E$ does not.

## A.4 The Hessian

Let $a,b$ run over $q$ and the $Q_i$. Because $L_F=0$ at $F^*$, the gradient is $E_a=L_a$. Differentiating again gives $E_{ab}=L_{ab}+L_{aF}\,\partial_bF^*$, and differentiating $L_F=0$ gives $L_{FF}\,\partial_bF^*+L_{Fb}=0$. Hence

$$H_{ab}=L_{ab}-\frac{L_{aF}L_{Fb}}{L_{FF}} .$$

The gradient fixes the expansion point. From $\partial E/\partial q=\omega F^*/\lambda$, the minimum over $q$ has $F^*=0$, reached at $q_0=\lambda\sum_i\mu_i/\omega$. From $\partial E/\partial Q_i=\partial W_i/\partial Q_i$ at $F=0$, the geometry is that of the free molecule. With

$$W_i=W_i^0(Q_i)-\mu_i(Q_i)F-\tfrac12\alpha_i(Q_i)F^2-\tfrac16\beta_i(Q_i)F^3-\dots$$

the derivatives of $L$ at $F=0$ are

$$L_{FF}=-\sum_i\alpha_i-\frac1{\lambda^2}=-\frac{1+\chi}{\lambda^2},\quad L_{Fq}=\frac\omega\lambda,\quad L_{Fi}=-\mu_i',\quad L_{qq}=L_{qi}=0,\quad L_{ij}=\omega_v^2\delta_{ij},$$

where now $\chi=\lambda^2\sum_i\alpha_i$ with static polarizabilities along the polarization. Since $-1/L_{FF}=\lambda^2/n^2$,

$$H_{qq}=\frac{\lambda^2}{n^2}\frac{\omega^2}{\lambda^2}=\frac{\omega^2}{n^2},\qquad H_{qi}=\frac{\lambda^2}{n^2}\frac{\omega}{\lambda}(-\mu_i')=-\frac{\omega\lambda\mu_i'}{n^2},\qquad H_{ij}=\omega_v^2\delta_{ij}+\frac{\lambda^2\mu_i'\mu_j'}{n^2}.$$

With $\tilde\omega=\omega/n$ and $\tilde\lambda=\lambda/n$ these are $\tilde\omega^2$, $-\tilde\omega\tilde\lambda\mu_i'$ and $\omega_v^2\delta_{ij}+\tilde\lambda^2\mu_i'\mu_j'$, as in A.1. It is $\lambda$ that is rescaled like the frequency, by $1/n$. The mixed element contains both $\omega$ and $\lambda$ and falls as $1/n^2$.

Several points matter for an implementation.

- The cavity adds the rank-one matrix $ww^T/n^2$, $w=(\omega,-\lambda\mu_1',\dots)$, to the free-molecule Hessian. It is positive semidefinite for all $\chi\ge0$, so the mean-field surface has no instability at this point. Nothing in the derivation used one vibration per molecule: $i$ may label any internal coordinate, with the free Hessian in $L_{ij}$.
- Every molecule in the mode enters $\chi$, including those with $\mu'=0$.
- Away from $F^*=0$ the general formula holds with $\alpha_i\to\alpha_i+\beta_iF+\dots$, $\mu_i'\to\mu_i'+\alpha_i'F+\dots$ and $L_{ii}\to L_{ii}-\mu_i''F-\dots$. A Hessian taken at $q=0$ for aligned polar molecules contains these terms.
- For a position-dependent coupling, replace $\lambda\hat\mu_i$ by $\lambda_i\hat\mu_i$ throughout. The same algebra gives $\chi=\sum_i\lambda_i^2\alpha_i$.
- A rotation angle $\theta$ of a polar molecule is a further coordinate with dipole derivative $-\mu\sin\theta$. It decouples at harmonic order for axes along the polarization and does not otherwise.

The factor $n$ is a refractive index in the following sense. Near the minimum at clamped nuclei $\delta P=\rho\alpha\,\delta F=\epsilon_0\chi\,\delta F$, so $\delta D=\epsilon_0\delta F+\delta P=\epsilon_0(1+\chi)\delta F$ and the permittivity is $\epsilon=n^2=1+\rho\alpha/\epsilon_0$. Mirrors fix the wave number $K$ with $\omega=cK$, and a non-magnetic filling lowers the frequency to $cK/\sqrt\epsilon=\omega/n$. This $\epsilon$ is that of molecules which feel the macroscopic field $F$ only.

The DSE is what produces the denominator. Without it the energy is $\tfrac12u^2+\sum_iW_i(Q_i,\lambda u)$, the field is $\lambda u$ with no feedback, and near $q=0$ two derivatives give $H_{qq}=\omega^2(1-\chi)$. The factor $1-\chi$ is the expansion of $1/(1+\chi)$ to first order in $\chi$ and turns negative for $\chi>1$. With the DSE, $\delta F=\lambda\,\delta u-\chi\,\delta F$. Plain iteration of this equation generates the geometric series in $-\chi$ and diverges for $\chi>1$, although the solution is regular. Near $F=0$ an undamped field update, with the molecules converged at each $F$, has the same limit, which the Newton step $\delta F=\text{residual}/(1+\chi)$ removes.

## A.5 Polaritons

For molecules with equal $\omega_v$ and $|\mu_i'|=|\mu'|$, define the bright coordinate $B=\sum_i\mu_i'Q_i/(\sqrt N|\mu'|)$. The vector $w$ has no component along the $N-1$ combinations orthogonal to $B$, which remain at $\omega_v$. Let $G_0^2=\Lambda^2\mu'^2$ and $G=G_0/n$. In the $(q,B)$ block $H_{qB}=-\omega G_0/n^2=-\tilde\omega G$ and $H_{BB}=\omega_v^2+G^2$. The secular equation is

$$(\tilde\omega^2-\Omega^2)(\omega_v^2+G^2-\Omega^2)-\tilde\omega^2G^2=0 .$$

The $G^2$ terms are $G^2(\tilde\omega^2-\Omega^2)-\tilde\omega^2G^2=-G^2\Omega^2$, so $(\Omega^2-\tilde\omega^2)(\Omega^2-\omega_v^2)=G^2\Omega^2$. Dividing by $\Omega^2-\omega_v^2$ gives $\Omega^2[1+G^2/(\omega_v^2-\Omega^2)]=\tilde\omega^2$, and multiplying by $n^2$,

$$\Omega^2\epsilon(\Omega)=\omega^2,\qquad\epsilon(\Omega)=1+\chi+\frac{G_0^2}{\omega_v^2-\Omega^2}.$$

This is the cavity condition for a Lorentz oscillator on a constant electronic background. As a quadratic in $\Omega^2$ the secular equation has root product $\tilde\omega^2\omega_v^2$ and root sum $\tilde\omega^2+\omega_v^2+G^2$. Thus $\Omega_+\Omega_-=\tilde\omega\omega_v$ and

$$(\Omega_+-\Omega_-)^2=\tilde\omega^2+\omega_v^2+G^2-2\tilde\omega\omega_v=(\tilde\omega-\omega_v)^2+G^2 .$$

Within the harmonic mean-field model, with no rotating-wave approximation, the splitting is smallest at $\omega=n\omega_v$ and equals $G_0/n$ there. Adding $4\Omega_+\Omega_-$ gives $(\Omega_++\Omega_-)^2=4\omega_v^2+G^2$ at resonance, so $\Omega_\pm=\sqrt{\omega_v^2+G^2/4}\pm G/2$. The splitting loses one power of $n$ and not two because it equals $|H_{qB}|/\omega_v$ at resonance, where $\omega=n\omega_v$ returns one factor. For a stretch of a linear molecule at clamped random orientations, $\sum_i\mu_i'^2$ carries $\langle\cos^2\theta\rangle=\tfrac13$ and $\chi$ contains the isotropic polarizability.

## A.6 Finite $N$

Write $E=E_{\rm MF}+\delta E$. In a finite basis, A.3 bounds $\delta E$ by a quantity that is independent of $N$ at fixed $\rho$ and $F^*$. A bound on the value does not bound the curvature, so an assumption is added: $\delta E=f(F^*)$ with $f$ smooth and its derivatives of order $N^0$. Then $\delta H_{qq}=f''(\partial_qF^*)^2+f'\partial_q^2F^*$. From A.4, $\partial_qF^*=\lambda\omega/n^2$. Differentiating $F^*=\lambda u-\lambda^2\sum_i\mu_i(F^*)$ twice gives $n^2\partial_q^2F^*=-\Lambda^2\beta(\partial_qF^*)^2$. Both terms carry $\lambda^2=\Lambda^2/N$, so $\delta H_{qq}/\omega^2=O(1/N)$. This is a scaling argument, not a proof, and the smoothness fails near a molecular degeneracy. Two cases can be done explicitly.

**Product states with the variance kept.** The variance term is a sum of one-molecule functionals. Define $\tilde W_i(F)=\min[\langle h_i-F\hat\mu_i\rangle+\tfrac12\lambda^2\operatorname{var}\hat\mu_i]$. It is again a minimum of functions linear in $F$ with $\partial_F\tilde W_i=-\langle\hat\mu_i\rangle$, so the extremum over $F$ in A.3 and the Hessian of A.4 carry over with $W\to\tilde W$, provided the minimizing state varies smoothly with $F$. The lower bound on the exact energy does not carry over. At the minimum over $q$, $H_{qq}=\omega^2/(1+\Lambda^2\tilde\alpha)$ with $\tilde\alpha=-\partial_F^2\tilde W=\alpha+O(\lambda^2)$, and to first order

$$\delta H_{qq}/\omega^2=\chi\,(1-\tilde\alpha/\alpha)/n^4 .$$

This omits correlation between molecules, which is of the same order in $1/N$, as the second case shows.

The mean-field Hessian and its polaritons have been derived, along with the finite-$N$ correction for product states with the variance kept. Still to come are the two-level case, which includes correlation between molecules, then the non-adiabatic and local-field corrections, the self-consistent implementation and the worked example of CO.
